# Clustering lifetime distribution from Poisson breakdown with gamma-distributed path density: test program

```python
"""Clustering lifetime distribution of gate-dielectric breakdown.

Result under test: a device of relative path density D has a Poisson number
of breakdown paths with mean D*x, x = (t/tau)**beta (called "load" below).
With D gamma-distributed (mean 1, shape alpha), the failed fraction is
    F = 1 - (1 + x/alpha)**(-alpha),
and the slope of ln(-ln(1-F)) against ln(t) is
    beta*(1 - exp(-y))/y,   y = -ln(1-F)/alpha:
beta at low percentiles, falling at high percentiles.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import gammaln
from scipy.stats import poisson

# Model parameters: rough values for a thin HfO2/SiO2 stack under stress
CELL = 0.8               # trap cell edge, nm
CELLS = 3                # one cell of SiO2, two of HfO2
GROWTH = 0.4             # trap probability grows as t**GROWTH
BETA = CELLS * GROWTH
ALPHA = 1.5
TAU = 1.0e4              # s
TEST_AREA = 100.0        # um^2
BLOCK_AREA = 1.0e4       # um^2
BLOCK_TARGET = 1.0e-4    # allowed failed fraction of blocks
RATIO = BLOCK_AREA / TEST_AREA

# Integration over density on a logarithmic grid
LOG_D = np.linspace(-80.0, 6.0, 20001)
DENSITY = np.exp(LOG_D)
STEP = LOG_D[1] - LOG_D[0]


def gamma_mean(function, shape):
    """Average function(D) over the gamma density by direct summation."""
    log_weight = (shape * (LOG_D - DENSITY) + shape * np.log(shape)
                  - gammaln(shape))
    return np.sum(function(DENSITY) * np.exp(log_weight)) * STEP


def failed_numeric(load, shape):
    return gamma_mean(lambda d: -np.expm1(-load * d), shape)


def survival_formula(load, shape):
    return (1.0 + load / shape) ** (-shape)


def load_formula(failed, shape):
    return shape * np.expm1(-np.log1p(-failed) / shape)


def slope_formula(failed, shape):
    y = -np.log1p(-failed) / shape
    return BETA * (-np.expm1(-y)) / y


def count_formula(k, load, shape):
    u = load / shape
    return np.exp(gammaln(k + shape) - gammaln(k + 1) - gammaln(shape)
                  + k * np.log(u) - (k + shape) * np.log1p(u))


def weibit(failed):
    return np.log(-np.log1p(-failed))


def slope_numeric(failed_function, load, h=1.0e-3):
    """Central difference of the Weibull-plot ordinate in ln(t)."""
    up = weibit(failed_function(load * np.exp(BETA * h)))
    down = weibit(failed_function(load * np.exp(-BETA * h)))
    return (up - down) / (2.0 * h)


def solve_load(failed_function, target):
    root = brentq(lambda s: np.log(failed_function(np.exp(s)) / target),
                  -40.0, 8.0, xtol=1e-12)
    return np.exp(root)


def time_of(load):
    return TAU * load ** (1.0 / BETA)


# --- Average, slope, survivors and quantiles against direct integration
for shape in (0.5, ALPHA, 6.0):
    assert abs(gamma_mean(lambda d: d, shape) - 1.0) < 1e-9
    variance = gamma_mean(lambda d: (d - 1.0) ** 2, shape)
    assert abs(variance * shape - 1.0) < 1e-9
    last_slope = BETA
    for load in (1e-6, 1e-3, 0.1, 1.0, 5.0, 30.0):
        failed = failed_numeric(load, shape)
        alive = gamma_mean(lambda d: np.exp(-load * d), shape)
        assert abs(alive / survival_formula(load, shape) - 1) < 1e-9
        slope = slope_numeric(lambda q: failed_numeric(q, shape), load)
        assert abs(slope - slope_formula(failed, shape)) < 1e-5
        survivors = gamma_mean(lambda d: d * np.exp(-load * d),
                               shape) / alive
        assert abs(survivors * (1 + load / shape) - 1) < 1e-9
        hazard_sum = -np.log1p(-failed)
        assert abs(slope - BETA * load * survivors / hazard_sum) < 1e-5
        assert slope < last_slope + 1e-6
        last_slope = slope
    for target in (1e-6, 0.1, 0.9):
        found = solve_load(lambda q: failed_numeric(q, shape), target)
        assert abs(found / load_formula(target, shape) - 1) < 1e-7

# Leading departures at low percentiles
small = 0.01
small_failed = failed_numeric(small, ALPHA)
second_order = (small - small_failed) / small ** 2
assert abs(second_order / (0.5 * (1 + 1 / ALPHA)) - 1) < 0.02
loss = 1 - slope_numeric(lambda q: failed_numeric(q, ALPHA), small) / BETA
assert abs(loss / (-np.log1p(-small_failed) / (2 * ALPHA)) - 1) < 0.02

# Without density spread the bend disappears
narrow = slope_numeric(lambda q: failed_numeric(q, 1000.0), 3.0)
assert abs(narrow / BETA - 1) < 2e-3

# Power-law tail of the survivors at long times
h = 1.0e-3
tail = [np.log(gamma_mean(lambda d: np.exp(-q * d), ALPHA))
        for q in (1e6 * np.exp(-BETA * h), 1e6 * np.exp(BETA * h))]
tail_exponent = (tail[1] - tail[0]) / (2 * h)
assert abs(tail_exponent + ALPHA * BETA) < 1e-4

# --- Number of paths: averaged Poisson against negative binomial
mean_paths = 2.0
counts = np.arange(150)
mixed = np.array([gamma_mean(lambda d: poisson.pmf(k, mean_paths * d),
                             ALPHA) for k in counts])
assert np.allclose(mixed, count_formula(counts, mean_paths, ALPHA),
                   rtol=1e-7, atol=1e-13)
count_mean = np.sum(counts * mixed)
count_variance = np.sum(counts ** 2 * mixed) - count_mean ** 2
assert abs(count_variance - mean_paths - mean_paths ** 2 / ALPHA) < 1e-7

# --- Percolation simulation: first column whose cells are all trapped
rng = np.random.default_rng(12345)
devices, mean_columns = 20000, 100
device_density = rng.gamma(ALPHA, 1.0 / ALPHA, devices)
columns = rng.poisson(mean_columns * device_density)
cell_times = rng.random((columns.sum(), CELLS)) ** (1.0 / GROWTH)
column_times = cell_times.max(axis=1)
first_time = np.full(devices, np.inf)
np.minimum.at(first_time, np.repeat(np.arange(devices), columns),
              column_times)
simulation = []
for load in (0.05, 0.5, 3.0):
    moment = (load / mean_columns) ** (1.0 / BETA)
    observed = np.mean(first_time <= moment)
    expected = 1 - survival_formula(load, ALPHA)
    sigma = np.sqrt(expected * (1 - expected) / devices)
    assert abs(observed - expected) < 4 * sigma
    simulation.append((load, observed, expected, sigma))

# --- Gamma-distributed TRAP density: path density is its cube
trap_shape = 9.0
cube_mean = gamma_mean(lambda d: d ** 3, trap_shape)
cube_square = gamma_mean(lambda d: d ** 6, trap_shape)
matched_shape = 1.0 / (cube_square / cube_mean ** 2 - 1.0)


def failed_cube(load):
    return gamma_mean(lambda d: -np.expm1(-load * d ** 3 / cube_mean),
                      trap_shape)


cube_slope = slope_numeric(failed_cube, 1e-6)
assert abs(cube_slope - BETA) < 1e-4
cube_alive = 1 - failed_cube(30.0)
matched_alive = survival_formula(30.0, matched_shape)
assert cube_alive < 0.5 * matched_alive

# --- Density with infinite mean: the low-percentile slope is not kept
tail_power = 0.5
long_log = np.linspace(0.0, 80.0, 40001)
long_step = long_log[1] - long_log[0]


def failed_heavy(load):
    values = (-np.expm1(-load * np.exp(long_log))
              * tail_power * np.exp(-tail_power * long_log))
    return (values.sum() - 0.5 * (values[0] + values[-1])) * long_step


heavy_slope = slope_numeric(failed_heavy, 1e-10)
assert abs(heavy_slope - tail_power * BETA) < 1e-3

# --- Area scaling: shared density or independent parts


def block_shared(load):
    return failed_numeric(RATIO * load, ALPHA)


def block_independent(load):
    return -np.expm1(RATIO * np.log1p(-failed_numeric(load, ALPHA)))


level_63 = 1 - np.exp(-1.0)
low_shared = time_of(solve_load(block_shared, BLOCK_TARGET))
low_independent = time_of(solve_load(block_independent, BLOCK_TARGET))
high_shared = time_of(solve_load(block_shared, level_63))
high_independent = time_of(solve_load(block_independent, level_63))
assert abs(low_shared / low_independent - 1) < 1e-3
assert high_shared / high_independent > 1.1

# --- Straight line through 10 % and 90 %, extended to the target
device_target = -np.expm1(np.log1p(-BLOCK_TARGET) / RATIO)
t10 = time_of(load_formula(0.1, ALPHA))
t90 = time_of(load_formula(0.9, ALPHA))
line_slope = (weibit(0.9) - weibit(0.1)) / np.log(t90 / t10)
line_time = t10 * np.exp((weibit(device_target) - weibit(0.1))
                         / line_slope)
true_time = time_of(load_formula(device_target, ALPHA))
assert line_slope < BETA and line_time < true_time
five_percent = brentq(lambda f: slope_formula(f, ALPHA) / BETA - 0.95,
                      1e-6, 0.9)

# --- Neglected effects, sized with the percolation picture
column_number = TEST_AREA * 1e6 / CELL ** 2
cell_volume_cm3 = (CELL * 1e-7) ** 3
thickness_sigma = 0.03         # nm, between devices
decade_length = 0.2            # nm per decade of tunnelling current
native_density = 1.0e18        # cm^-3, as-grown traps in HfO2
native = native_density * cell_volume_cm3
nodes, weights = np.polynomial.hermite.hermgauss(40)
shift = np.sqrt(2.0) * nodes * thickness_sigma
weights = weights / np.sqrt(np.pi)


def paths_clean(p):
    return column_number * p ** CELLS


def paths_thickness(p):
    local = p * np.exp(-GROWTH * np.log(10) * shift / decade_length)
    return column_number * np.sum(weights
                                  * local ** (CELLS + shift / CELL))


def paths_native(p):
    return column_number * p * (p + native) ** 2


def trap_probability(paths, number):
    return np.exp(brentq(lambda s: np.log(paths(np.exp(s)) / number),
                         -60.0, 0.0, xtol=1e-12))


def tail_time(paths):
    """Time at the target in units of the time of one mean path."""
    return (trap_probability(paths, device_target)
            / trap_probability(paths, 1.0)) ** (1.0 / GROWTH)


def path_slope(paths, number):
    p = trap_probability(paths, number)
    return GROWTH * np.log(paths(p * np.exp(1e-4))
                           / paths(p * np.exp(-1e-4))) / 2e-4


clean_time = tail_time(paths_clean)
assert abs(clean_time * TAU / true_time - 1) < 1e-3
assert abs(path_slope(paths_clean, 1.0) - BETA) < 1e-6
p_one = trap_probability(paths_clean, 1.0)
p_target = trap_probability(paths_clean, device_target)
doubling = (np.sqrt(2.0) - 1) * p_target / cell_volume_cm3


def two_or_more(load):
    return (1 - count_formula(0, load, ALPHA)
            - count_formula(1, load, ALPHA))


second_load = brentq(lambda q: two_or_more(q) - BLOCK_TARGET, 1e-4, 1.0)
second_gain = (second_load
               / load_formula(BLOCK_TARGET, ALPHA)) ** (1.0 / BETA)
stress_kelvin, kelvin_error, activation = 398.15, 2.0, 0.7
boltzmann_ev = constants.k / constants.e
heat_factor = np.exp(activation / boltzmann_ev
                     * (1 / stress_kelvin
                        - 1 / (stress_kelvin + kelvin_error)))
stress_volt, volt_error, volt_power = 2.0, 0.01, 40.0
volt_factor = (1 + volt_error / stress_volt) ** volt_power

# --- Output
print(f"cell {CELL} nm, {CELLS} cells, growth exponent {GROWTH}")
print(f"beta {BETA:.2f}, alpha {ALPHA}, tau {TAU:.0f} s")
print(f"test area {TEST_AREA:.0f} um^2, block {BLOCK_AREA:.0f} um^2")
print(f"block target {BLOCK_TARGET:.1e}, device {device_target:.4e}")
print(f"failed at t=tau: {1 - survival_formula(1.0, ALPHA):.4f}")
print("F | load x | time s | Weibull time s | slope | survivor D")
for f in (device_target, 1e-3, 0.01, 0.1, 0.5, level_63, 0.9, 0.99):
    x = load_formula(f, ALPHA)
    plain = time_of(-np.log1p(-f))
    print(f"{f:.4g} | {x:.4g} | {time_of(x):.4g} | {plain:.4g} | "
          f"{slope_formula(f, ALPHA):.4f} | {1 / (1 + x / ALPHA):.4f}")
print(f"slope within 5 % of beta below F = {five_percent:.4f}")
print(f"survival tail exponent in t: {tail_exponent:.4f}")
print(f"slope at x=3 for alpha=1000: {narrow:.4f}")
print(f"paths at x=2: mean {count_mean:.4f}, var {count_variance:.4f}")
for load, observed, expected, sigma in simulation:
    print(f"simulation x={load}: F {observed:.4f}, formula "
          f"{expected:.4f}, sigma {sigma:.4f}")
print(f"gamma traps, shape {trap_shape:.0f}: low slope {cube_slope:.4f}")
print(f" matched alpha {matched_shape:.4f}; survival at x=30: "
      f"{cube_alive:.4f}, clustering formula {matched_alive:.4f}")
print(f"infinite mean, a={tail_power}: low slope {heavy_slope:.4f}")
print(f"line through 10 % and 90 %: slope {line_slope:.4f}")
print(f"time at device target: line {line_time:.4e} s")
print(f"time at device target: clustering {true_time:.4e} s")
print(f"line too short by factor {true_time / line_time:.2f}")
print(f"block at target: shared {low_shared:.5e} s, "
      f"independent {low_independent:.5e} s")
print(f"block at 63.2 %: shared {high_shared:.2f} s, "
      f"independent {high_independent:.2f} s")
print("Neglected effects:")
print(f"trap probability per cell: x=1 {p_one:.3e}, "
      f"target {p_target:.3e}")
print(f"thickness sigma {thickness_sigma} nm, current decade per "
      f"{decade_length} nm")
print(f" target time factor {tail_time(paths_thickness)/clean_time:.3f}"
      f", slope {path_slope(paths_thickness, device_target):.4f}")
print(f"as-grown HfO2 traps {native_density:.1e} cm^-3: slope x=1 "
      f"{path_slope(paths_native, 1.0):.3f}, target "
      f"{path_slope(paths_native, device_target):.3f}")
print(f" target time factor {tail_time(paths_native)/clean_time:.2e}")
print(f" as-grown density doubling target paths {doubling:.2e} cm^-3")
print(f"first path tolerated: block time factor {second_gain:.1f}")
print(f"stress {stress_kelvin} K, error {kelvin_error} K, "
      f"{activation} eV: time factor {heat_factor:.3f}")
print(f"stress {stress_volt} V, error {volt_error} V, power "
      f"{volt_power:.0f}: time factor {volt_factor:.3f}")
print("checks complete")
```

Output:

```
cell 0.8 nm, 3 cells, growth exponent 0.4
beta 1.20, alpha 1.5, tau 10000 s
test area 100 um^2, block 10000 um^2
block target 1.0e-04, device 1.0000e-06
failed at t=tau: 0.5352
F | load x | time s | Weibull time s | slope | survivor D
1e-06 | 1e-06 | 0.1 | 0.1 | 1.2000 | 1.0000
0.001 | 0.001001 | 31.64 | 31.64 | 1.1996 | 0.9993
0.01 | 0.01008 | 217 | 216.3 | 1.1960 | 0.9933
0.1 | 0.1091 | 1579 | 1533 | 1.1588 | 0.9322
0.5 | 0.8811 | 8999 | 7368 | 0.9609 | 0.6300
0.6321 | 1.422 | 1.341e+04 | 1e+04 | 0.8758 | 0.5134
0.9 | 5.462 | 4.116e+04 | 2.004e+04 | 0.6133 | 0.2154
0.99 | 30.82 | 1.74e+05 | 3.57e+04 | 0.3727 | 0.0464
slope within 5 % of beta below F = 0.1438
survival tail exponent in t: -1.8000
slope at x=3 for alpha=1000: 1.1982
paths at x=2: mean 2.0000, var 4.6667
simulation x=0.05: F 0.0459, formula 0.0480, sigma 0.0015
simulation x=0.5: F 0.3497, formula 0.3505, sigma 0.0034
simulation x=3.0: F 0.8087, formula 0.8075, sigma 0.0028
gamma traps, shape 9: low slope 1.2000
 matched alpha 0.8291; survival at x=30: 0.0102, clustering formula 0.0499
infinite mean, a=0.5: low slope 0.6000
line through 10 % and 90 %: slope 0.9459
time at device target: line 7.7355e-03 s
time at device target: clustering 1.0000e-01 s
line too short by factor 12.93
block at target: shared 1.00007e-01 s, independent 1.00004e-01 s
block at 63.2 %: shared 288.83 s, independent 216.04 s
Neglected effects:
trap probability per cell: x=1 1.857e-03, target 1.857e-05
thickness sigma 0.03 nm, current decade per 0.2 nm
 target time factor 0.899, slope 1.1877
as-grown HfO2 traps 1.0e+18 cm^-3: slope x=1 1.000, target 0.400
 target time factor 1.01e-07
 as-grown density doubling target paths 1.50e+16 cm^-3
first path tolerated: block time factor 50.4
stress 398.15 K, error 2.0 K, 0.7 eV: time factor 1.107
stress 2.0 V, error 0.01 V, power 40: time factor 1.221
checks complete
```
